# Alloy fluctuations of the Al0.3Ga0.7As gap within an exciton sphere: a program that tests the result

```python
"""
Result under test: the gap averaged over a sphere of a random alloy has
    sigma_E = S * sqrt(x (1 - x) / N),   N = (4 / a^3) (4 pi R^3 / 3)
x: Al fraction of the cation sites; a: cubic lattice constant (nm);
R: sphere radius (nm); S: gap slope (eV per unit x); N: cation sites.
Also tested: other weight profiles, correlated occupation of groups of four
neighbouring cations, and the quantum cost of localising a point exciton.
Lengths are in nm and energies in eV until printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.stats import binom

# Inputs; masses, permittivity, curvature and crossover distance are rough
x, a, R, S = 0.3, 0.565, 10.0, 1.25
mass_e, mass_h, permittivity = 0.09, 0.5, 12.2
curvature, crossover_distance = 0.4, 0.1

# Derived formulas for the uniform sphere
density = 4 / a**3
volume = 4 * np.pi * R**3 / 3
N = density * volume
sigma_x = np.sqrt(x * (1 - x) / N)
sigma_E = S * sigma_x
fwhm = 2 * np.sqrt(2 * np.log(2)) * sigma_E
assert 1.5e-3 < sigma_E < 2.5e-3

# Exact binomial distribution: variance, full width, curvature shift
N_int = int(round(N))
k = np.arange(N_int + 1)
prob = binom.pmf(k, N_int, x)
comp = k / N_int
mean_comp = np.sum(prob * comp)
exact_sigma = np.sqrt(np.sum(prob * (comp - mean_comp)**2))
assert np.isclose(exact_sigma, sigma_x, rtol=1e-4)
exact_fwhm = S * np.count_nonzero(prob >= prob.max() / 2) / N_int
assert np.isclose(exact_fwhm, fwhm, rtol=0.01)  # width is a whole count
curve_shift = curvature * sigma_x**2
exact_shift = curvature * (np.sum(prob * comp**2) - x**2)
assert np.isclose(exact_shift, curve_shift, rtol=0.01)

# Explicit fcc cation lattice, four mutual neighbours per cubic cell
axis = np.arange(-20, 21)
cells = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
cells = cells.reshape(-1, 3)
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
centre = np.array([0.13, 0.29, 0.41])
radius = a * np.linalg.norm(cells[:, None, :] + basis - centre, axis=2)
inside = radius <= R
site_radius = np.sort(radius[inside])
inside = inside[inside.any(axis=1)]
group_size = inside.sum(axis=1)
n_sites, n_groups = len(site_radius), len(inside)
assert np.isclose(n_sites, N, rtol=0.005)

# Monte Carlo occupation: random, small sphere, 1s weight, ordered, clustered
R_small, b_test = 5.0, 2.0
n_small = np.count_nonzero(site_radius <= R_small)
weight = np.exp(-2 * site_radius / b_test) / (np.pi * b_test**3 * density)
p_two = 4 * x - 1          # share of ordered groups that hold two Al
rng = np.random.default_rng(12345)
samples = 2000
data = np.empty((samples, 5))
index = np.arange(n_groups)
for s in range(samples):
    occupied = rng.random(n_sites, dtype=np.float32) < x
    first = rng.integers(0, 4, n_groups)
    second = (first + rng.integers(1, 4, n_groups)) % 4
    two = rng.random(n_groups) < p_two
    ordered = (np.count_nonzero(inside[index, first])
               + np.count_nonzero(inside[index, second] & two))
    clustered = group_size[rng.random(n_groups) < x].sum()
    data[s] = (np.count_nonzero(occupied) / n_sites,
               np.count_nonzero(occupied[:n_small]) / n_small,
               weight @ occupied, ordered / n_sites, clustered / n_sites)
mc_sigma = data.std(axis=0, ddof=1)
mc_mean = data.mean(axis=0)


def group_sigma(alpha):
    """Composition spread with pair correlation alpha inside each group."""
    terms = group_size * (1 + (group_size - 1) * alpha)
    return np.sqrt(x * (1 - x) * terms.sum()) / n_sites


def profile_sigma(b):
    """Composition spread for a 1s density of Bohr radius b."""
    return np.sqrt(x * (1 - x) / (density * 8 * np.pi * b**3))


pair_both_al = p_two / 6
alpha_order = (pair_both_al - x**2) / (x * (1 - x))
sigma_order, sigma_cluster = group_sigma(alpha_order), group_sigma(1.0)
predicted = np.array([sigma_x, sigma_x * (R / R_small)**1.5,
                      profile_sigma(b_test), sigma_order, sigma_cluster])
# Sampling error of a standard deviation is about 1.6 percent
assert np.allclose(mc_sigma, predicted, rtol=0.07)
assert np.allclose(mc_mean[[0, 1, 3, 4]], x, atol=5e-4)
# Variance factor of whole groups against direct enumeration of Al number
ordered_variance = (1 - p_two) * 1 + p_two * 4 - (4 * x)**2
factor_order = 1 + 3 * alpha_order
assert np.isclose(ordered_variance / (4 * x * (1 - x)), factor_order)

# 1s profiles: effective volume and rms radius by quadrature
b_rms = R / np.sqrt(5)
for b in (R, b_rms):
    def rho(r):
        return np.exp(-2 * r / b) / (np.pi * b**3)
    inverse_volume = quad(lambda r: 4*np.pi*r**2*rho(r)**2, 0, 30*b)[0]
    assert np.isclose(1 / inverse_volume, 8 * np.pi * b**3, rtol=1e-6)
rms_1s = np.sqrt(quad(lambda r: 4*np.pi*r**4*rho(r), 0, 30*b_rms)[0])
rms_sphere = np.sqrt(quad(lambda r: 3 * r**4 / R**3, 0, R)[0])
assert np.isclose(rms_1s, rms_sphere, rtol=1e-6)

# Centre-of-mass motion of a point exciton; unit = hbar^2 / (2 M R^2)
# The least binding depth scales as 1 / M, so it is as rough as the masses.
# Averaging the well over 1s electron and hole densities, with a third or so
# of the gap slope given to the hole, raises that depth to 2.1-2.2 meV, and
# a one-sigma well then does not bind.
M = mass_e + mass_h
unit = (const.hbar**2 / (2 * M * const.m_e * (R * 1e-9)**2)) / const.e
confinement = np.pi**2 * unit
threshold = confinement / 4


def radial_ground(depth, box, step=0.01):
    """Lowest s level in units of unit; lengths in units of R."""
    r = step * np.arange(1, int(round(box / step)))
    potential = np.where(r < 1 - step / 4, -depth, 0.0)
    potential[np.abs(r - 1) < step / 4] = -depth / 2
    return eigh_tridiagonal(2 / step**2 + potential,
                            -np.ones(len(r) - 1) / step**2,
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


assert np.isclose(radial_ground(0, 1) * unit, confinement, rtol=1e-3)
assert radial_ground(0.95 * threshold / unit, 40) > 0
assert sigma_E > threshold
z0 = np.sqrt(sigma_E / unit)
z = brentq(lambda q: q / np.tan(q) + np.sqrt(max(z0**2 - q**2, 0)),
           np.pi / 2, z0)
well_binding = (z0**2 - z**2) * unit
decay_length = R / np.sqrt(z0**2 - z**2)
assert np.isclose(-radial_ground(z0**2, 40) * unit, well_binding, rtol=0.02)

# Hydrogenic exciton scale and thermal energies
reduced = mass_e * mass_h / M
bohr = const.value("Bohr radius") * 1e9 * permittivity / reduced
rydberg = const.value("Rydberg constant times hc in eV")
binding = rydberg * reduced / permittivity**2
sigma_bohr = sigma_E * (R / bohr)**1.5
k_B = const.k / const.e

print(f"Al fraction x: {x:.2f}")
print(f"Lattice constant: {a:.3f} nm")
print(f"Sphere radius: {R:.1f} nm")
print(f"Gap slope: {S:.2f} eV per unit x")
print(f"Cation density: {density:.2f} per nm^3")
print(f"Sphere volume: {volume:.1f} nm^3")
print(f"Cation sites N, formula: {N:.0f}")
print(f"Cation sites, explicit lattice: {n_sites}")
print(f"Mean number of Al atoms: {N*x:.0f}")
print(f"Std dev of Al number: {N*sigma_x:.1f}")
print(f"Composition std dev: {sigma_x:.6f}")
print(f"Energy std dev: {sigma_E*1e3:.3f} meV")
print(f"Full width at half maximum: {fwhm*1e3:.2f} meV")
print(f"Monte Carlo energy std dev: {S*mc_sigma[0]*1e3:.2f} meV")
print(f"Monte Carlo, 5 nm radius: {S*mc_sigma[1]*1e3:.2f} meV")
print(f"Formula, 5 nm radius: {S*predicted[1]*1e3:.2f} meV")
print(f"1s profile, b = 10 nm: {S*profile_sigma(R)*1e3:.2f} meV")
print(f"Bohr radius b for equal rms radius: {b_rms:.2f} nm")
print(f"1s profile, equal rms radius: {S*profile_sigma(b_rms)*1e3:.2f} meV")
print(f"Ordered groups, pair correlation: {alpha_order:.4f}")
print(f"Ordered groups, bulk variance factor: {factor_order:.4f}")
print(f"Ordered, bulk limit: {sigma_E*np.sqrt(factor_order)*1e3:.2f} meV")
print(f"Ordered, with cut groups: {S*sigma_order*1e3:.2f} meV")
print(f"Ordered, Monte Carlo: {S*mc_sigma[3]*1e3:.2f} meV")
print(f"Clustered, bulk limit: {2*sigma_E*1e3:.2f} meV")
print(f"Clustered, with cut groups: {S*sigma_cluster*1e3:.2f} meV")
print(f"Clustered, Monte Carlo: {S*mc_sigma[4]*1e3:.2f} meV")
print(f"Gap curvature coefficient (rough): {curvature:.1f} eV")
print(f"Mean gap shift from curvature: {curve_shift*1e6:.2f} micro-eV")
print(f"Distance in x to crossover (rough): {crossover_distance:.1f}")
print(f"Same in std devs: {crossover_distance/sigma_x:.0f}")
print(f"Electron mass (rough): {mass_e:.2f} m0")
print(f"Hole mass (rough): {mass_h:.2f} m0")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Exciton total mass: {M:.2f} m0")
print(f"Exciton reduced mass: {reduced:.4f} m0")
print(f"Hydrogenic exciton Bohr radius: {bohr:.2f} nm")
print(f"Hydrogenic exciton binding: {binding*1e3:.2f} meV")
print(f"Energy std dev for R = Bohr radius: {sigma_bohr*1e3:.2f} meV")
print(f"Hard-sphere confinement energy: {confinement*1e3:.2f} meV")
print(f"Least depth to bind a point exciton (rough M): {threshold*1e3:.2f} meV")
print(f"Point-exciton binding in a one-sigma well (rough M): {well_binding*1e3:.4f} meV")
print(f"Decay length outside that well: {decay_length:.0f} nm")
print(f"Thermal energy at 4 K: {k_B*4*1e3:.3f} meV")
print(f"Thermal energy at 300 K: {k_B*300*1e3:.1f} meV")
print("all tests passed")
```

Printed output:

```
Al fraction x: 0.30
Lattice constant: 0.565 nm
Sphere radius: 10.0 nm
Gap slope: 1.25 eV per unit x
Cation density: 22.18 per nm^3
Sphere volume: 4188.8 nm^3
Cation sites N, formula: 92897
Cation sites, explicit lattice: 92881
Mean number of Al atoms: 27869
Std dev of Al number: 139.7
Composition std dev: 0.001504
Energy std dev: 1.879 meV
Full width at half maximum: 4.43 meV
Monte Carlo energy std dev: 1.90 meV
Monte Carlo, 5 nm radius: 5.21 meV
Formula, 5 nm radius: 5.32 meV
1s profile, b = 10 nm: 0.77 meV
Bohr radius b for equal rms radius: 4.47 nm
1s profile, equal rms radius: 2.57 meV
Ordered groups, pair correlation: -0.2698
Ordered groups, bulk variance factor: 0.1905
Ordered, bulk limit: 0.82 meV
Ordered, with cut groups: 0.87 meV
Ordered, Monte Carlo: 0.88 meV
Clustered, bulk limit: 3.76 meV
Clustered, with cut groups: 3.72 meV
Clustered, Monte Carlo: 3.80 meV
Gap curvature coefficient (rough): 0.4 eV
Mean gap shift from curvature: 0.90 micro-eV
Distance in x to crossover (rough): 0.1
Same in std devs: 67
Electron mass (rough): 0.09 m0
Hole mass (rough): 0.50 m0
Relative permittivity (rough): 12.2
Exciton total mass: 0.59 m0
Exciton reduced mass: 0.0763 m0
Hydrogenic exciton Bohr radius: 8.46 nm
Hydrogenic exciton binding: 6.97 meV
Energy std dev for R = Bohr radius: 2.41 meV
Hard-sphere confinement energy: 6.37 meV
Least depth to bind a point exciton (rough M): 1.59 meV
Point-exciton binding in a one-sigma well (rough M): 0.0280 meV
Decay length outside that well: 48 nm
Thermal energy at 4 K: 0.345 meV
Thermal energy at 300 K: 25.9 meV
all tests passed
```
